# Does a saturated atomic-layer-deposition cycle deposit a full monolayer?: test program

```python
"""Self-limiting adsorption need not deposit one film monolayer per cycle.

Result under test: if every precursor molecule must react with an OH group,
metal uptake per cycle  a <= min(s, (L + s)/z), where
  s = density of reactive OH groups, z = ligands per precursor molecule,
  L = 2/(sqrt(3) d^2) = densest packing of ligand discs of diameter d.
Film thickness per cycle g = a/n, monolayer h = n**(-1/3), n = metal density.
Also tested: a chain with a fraction p of reactive sites and blocked
neighbours fills as theta = (1 - exp(-2u))/2, u = p*(1 - exp(-t)),
where t is the dose (mean number of attempts per site).
Lengths are in nm and areal densities in 1/nm^2 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import linprog
from scipy.spatial import Delaunay

rng = np.random.default_rng(12345)


def ligand_packing(diameter):
    return 2 / (np.sqrt(3) * diameter**2)


def max_uptake(sites, ligand_max, z):
    return min(sites, (ligand_max + sites) / z)


def chain_coverage(p, dose):
    return 0.5 * (1 - np.exp(-2 * p * (1 - np.exp(-dose))))


# ---- Ligand budget: compare with a linear programme over (a, r) ----
def uptake_by_programme(sites, ligand_max, z, needs_oh=True):
    # r = ligands exchanged with OH; z*a - r ligands stay on the surface
    rows = [[z, -1], [-z, 1]]
    limits = [ligand_max, 0]
    if needs_oh:
        rows.append([1, -1])
        limits.append(0)
    answer = linprog([-1, 0], A_ub=rows, b_ub=limits,
                     bounds=[(0, None), (0, sites)])
    assert answer.success
    return answer.x[0]


for z_test in (1, 2, 3, 4):
    for s_test in (0.5, 2.0, 5.0, 12.0):
        for l_test in (3.0, 7.0):
            found = uptake_by_programme(s_test, l_test, z_test)
            assert abs(found - max_uptake(s_test, l_test, z_test)) < 1e-7

# ---- Hexagonal lattice reaches the packing density (d = 1) ----
radius = 80.0
i, j = np.meshgrid(np.arange(-200, 201), np.arange(-200, 201))
dist2 = (i + 0.5 * j)**2 + 0.75 * j**2
assert abs(np.sqrt(dist2[dist2 > 1e-9].min()) - 1) < 1e-12
lattice_density = np.sum(dist2 <= radius**2) / (np.pi * radius**2)
assert abs(lattice_density / ligand_packing(1.0) - 1) < 3e-3


# ---- Random irreversible placement of discs (d = 1, periodic box) ----
def random_discs(box, tries):
    points = rng.random((tries, 2)) * box
    kept = []
    while len(points):
        centre = points[0]
        kept.append(centre)
        gap = np.abs(points - centre)
        gap = np.minimum(gap, box - gap)
        points = points[(gap**2).sum(axis=1) >= 1]
    return np.array(kept)


box = 16.0
packings = [random_discs(box, 250000) for _ in range(6)]
random_density = np.mean([len(q) for q in packings]) / box**2
random_area_fraction = random_density * np.pi / 4
# known jamming value 0.547; finite tries cost about 0.01, small boxes scatter
assert abs(random_area_fraction - 0.547) < 0.025

# Triangle-area bound behind the densest packing
discs = packings[0]
tiles = np.vstack([discs + [dx * box, dy * box]
                   for dx in (-1, 0, 1) for dy in (-1, 0, 1)])
corners = tiles[Delaunay(tiles).simplices]
centroid = corners.mean(axis=1)
corners = corners[np.all((centroid >= 0) & (centroid < box), axis=1)]
assert len(corners) == 2 * len(discs)
e1, e2 = corners[:, 1] - corners[:, 0], corners[:, 2] - corners[:, 0]
area = 0.5 * np.abs(e1[:, 0] * e2[:, 1] - e1[:, 1] * e2[:, 0])
sides = (np.linalg.norm(e1, axis=1) * np.linalg.norm(e2, axis=1)
         * np.linalg.norm(e1 - e2, axis=1))
no_hole = sides / (4 * area) <= 1      # circumradius at most d
assert no_hole.mean() > 0.9
smallest_triangle = area[no_hole].min()
assert smallest_triangle >= np.sqrt(3) / 4 - 1e-9


# ---- Neighbour-blocking adsorption: simulation against the law ----
def simulate_blocking(count, stride, p, dose):
    """stride 1: chain; stride W: square lattice of row length W."""
    times = rng.exponential(size=count)
    active = np.flatnonzero((rng.random(count) < p) & (times < dose))
    order = active[np.argsort(times[active])].tolist()
    full = bytearray(count)
    for k in order:
        if not (full[k - 1] or full[(k + 1) % count]
                or full[k - stride] or full[(k + stride) % count]):
            full[k] = 1
    return sum(full) / count


chain_cases = [(0.1, np.inf), (0.3, np.inf), (0.6, np.inf),
               (1.0, np.inf), (1.0, 1.0), (0.6, 0.5)]
chain_rows = []
for p, dose in chain_cases:
    simulated = simulate_blocking(300000, 1, p, dose)
    law = chain_coverage(p, dose)
    assert abs(simulated - law) < 0.003    # over four standard errors
    chain_rows.append((p, dose, law, simulated))
square_jam = simulate_blocking(500 * 500, 500, 1.0, np.inf)
assert abs(square_jam - 0.364) < 0.003     # known square-lattice value

# ---- Atom count over a full alumina cycle, event by event ----
for oh_start, metal in ((60, 44), (90, 54), (20, 20)):
    methyl = 3 * metal - oh_start          # every OH has reacted
    oxygen_gain, oh_now = 0, 0
    for _ in range(methyl):                # Al-CH3 + H2O -> Al-OH + CH4
        oxygen_gain += 1
        oh_now += 1
    while oh_now > oh_start:               # 2 OH -> O + H2O
        oh_now -= 2
        oxygen_gain -= 1
    while oh_now < oh_start:               # O + H2O -> 2 OH
        oh_now += 2
        oxygen_gain += 1
    assert oh_now == oh_start and 2 * oxygen_gain == 3 * metal

# ---- Worked example: alumina from trimethylaluminium and water ----
temperature = 573.0        # K
pressure_torr = 0.1
density_gcc = 3.0
methyl_d = 0.40
oh_density = 6.0
sticking = 0.01
pulse = 0.05               # s
ligands = 3
mass_al, mass_o, mass_c, mass_h = 26.982, 15.999, 12.011, 1.008
formula_mass = 2 * mass_al + 3 * mass_o
precursor_mass = mass_al + 3 * (mass_c + 3 * mass_h)


def metal_density(rho):    # Al atoms per nm^3, rho in g/cm^3
    return 2 * rho / formula_mass * const.N_A * 1e-21


n_al = metal_density(density_gcc)
layer_h = n_al**(-1 / 3)
layer_atoms = n_al**(2 / 3)
l_max = ligand_packing(methyl_d)
uptake = max_uptake(oh_density, l_max, ligands)
growth = uptake / n_al
fraction = growth / layer_h
crossover = l_max / (ligands - 1)
assert oh_density > crossover and fraction < 1

# Largest ligand that would allow a monolayer when s equals layer_atoms
d_full = np.sqrt(2 / (np.sqrt(3) * (ligands - 1) * layer_atoms))
for scale, reaches in ((0.99, True), (1.01, False)):
    trial = uptake_by_programme(layer_atoms, ligand_packing(scale * d_full),
                                ligands)
    assert (trial >= layer_atoms * (1 - 1e-7)) == reaches

# Impingement flux, checked by averaging over the velocity distribution
mass_kg = precursor_mass * const.atomic_mass
kt = const.k * temperature
pressure_pa = pressure_torr * const.torr
flux = pressure_pa / np.sqrt(2 * np.pi * mass_kg * kt) * 1e-18  # 1/(nm^2 s)
mean_inward = quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                   0, 12)[0] * np.sqrt(kt / mass_kg)
assert abs(pressure_pa / kt * mean_inward * 1e-18 / flux - 1) < 1e-8

# Filling law, checked by integrating the rate equation
rate = sticking * flux / uptake
t_check = 1.5 / rate
path = solve_ivp(lambda t, a: sticking * flux * (1 - a / uptake),
                 (0, t_check), [0.0], rtol=1e-9, atol=1e-11)
assert abs(path.y[0, -1] / (uptake * (1 - np.exp(-rate * t_check))) - 1) < 1e-6
unfilled = np.exp(-rate * pulse)

# Effects outside the bound, or inputs held fixed in it
l_random = random_density / methyl_d**2
uptake_random = max_uptake(oh_density, l_random, ligands)
bare_uptake = uptake_by_programme(0.0, l_max, ligands, needs_oh=False)
assert abs(bare_uptake - l_max / ligands) < 1e-7
with_dissociation = uptake_by_programme(oh_density, l_max, ligands, False)
assert abs(with_dissociation - uptake) < 1e-7
slope = 0.1
angle_free_area = np.sqrt(1 + slope**2)
purge_time, pump_time = 5.0, 0.2           # s
left_over = flux * pump_time * np.exp(-purge_time / pump_time)
sapphire_a = 0.476                         # rough hexagonal cell edge
sapphire_layer = 2 / (sapphire_a**2 * np.sqrt(3) / 2)

print("INPUTS (rough typical values)")
print(f"temperature {temperature:.0f} K, pressure {pressure_torr} Torr")
print(f"film density {density_gcc} g/cm^3, methyl diameter {methyl_d} nm")
print(f"OH density {oh_density} /nm^2, sticking {sticking}, pulse {pulse} s")
print("MONOLAYER AND UPTAKE")
print(f"Al density in film n = {n_al:.2f} /nm^3")
print(f"monolayer: N_m = {layer_atoms:.2f} /nm^2, h = {layer_h:.4f} nm")
print(f"densest methyl packing L = {l_max:.2f} /nm^2")
print(f"site/crowding crossover at s = {crossover:.2f} /nm^2")
print(f"largest uptake a_max = {uptake:.2f} Al/nm^2")
print(f"methyl left at a_max = {ligands*uptake-oh_density:.2f} /nm^2")
print(f"growth per cycle g = {growth:.4f} nm = {10*growth:.3f} angstrom")
print(f"monolayer fraction f = {fraction:.3f}; cycles per h = {1/fraction:.2f}")
print(f"100 cycles: {100*growth:.1f} nm; monolayer belief {100*layer_h:.1f} nm")
print(f"ligand diameter allowing f=1 at s=N_m: {d_full:.3f} nm")
print("SCAN (every precursor reacts with OH): s (/nm^2), a_max (/nm^2), g (nm), f")
for s_scan in (1.0, 2.0, 3.0, 4.0, 6.0, 9.0):
    a_scan = max_uptake(s_scan, l_max, ligands)
    print(f"{s_scan:.1f}  {a_scan:.2f}  {a_scan/n_al:.4f}  "
          f"{a_scan/layer_atoms:.3f}")
print("FILLING IN TIME")
print(f"precursor mass {precursor_mass:.2f} u, flux J = {flux:.3e} /(nm^2 s)")
print(f"filling rate {rate:.1f} /s, time constant {1e3/rate:.2f} ms")
print(f"unfilled part of capacity: {unfilled:.1e} after one pulse length")
print(f"unfilled part after doubled pulse: {unfilled**2:.1e}")
print("CHAIN: p, dose t, theta from law, theta simulated")
for p, dose, law, simulated in chain_rows:
    print(f"{p:.1f}  {dose:.1f}  {law:.4f}  {simulated:.4f}")
print(f"chain p=1: theta(t=10) = {chain_coverage(1, 10):.6f}, "
      f"theta(t=20) = {chain_coverage(1, 20):.6f}")
print(f"square lattice, p=1, simulated final theta = {square_jam:.4f}")
print("EFFECTS OUTSIDE THE BOUND AND SENSITIVITY")
print(f"random discs cover {random_area_fraction:.3f} of area; "
      f"densest {np.pi/(2*np.sqrt(3)):.3f}")
print(f"random methyl packing: L = {l_random:.2f} /nm^2, "
      f"a = {uptake_random:.2f} /nm^2")
print(f"  giving g = {uptake_random/n_al:.3f} nm, "
      f"f = {uptake_random/layer_atoms:.2f}")
for d_alt in (0.36, 0.44):
    a_alt = max_uptake(oh_density, ligand_packing(d_alt), ligands)
    print(f"methyl diameter {d_alt} nm: g = {a_alt/n_al:.4f} nm, "
          f"f = {a_alt/layer_atoms:.3f}")
for rho_alt in (2.7, 3.3):
    n_alt = metal_density(rho_alt)
    print(f"film density {rho_alt} g/cm^3: g = {uptake/n_alt:.4f} nm, "
          f"f = {uptake/n_alt**(2/3):.3f}")
print(f"no OH, adsorption on bare oxide: a up to {bare_uptake:.2f} /nm^2")
print(f"surface slope {slope}: area larger by {100*(angle_free_area-1):.2f} %")
print(f"purge {purge_time} s, pump time {pump_time} s: "
      f"later hits {left_over:.1e} /nm^2")
print(f"sapphire basal-plane layer (cell edge {sapphire_a} nm): "
      f"{sapphire_layer:.2f} Al/nm^2, f = {uptake/sapphire_layer:.3f}")
print("all tests passed")
```

It prints:

```
INPUTS (rough typical values)
temperature 573 K, pressure 0.1 Torr
film density 3.0 g/cm^3, methyl diameter 0.4 nm
OH density 6.0 /nm^2, sticking 0.01, pulse 0.05 s
MONOLAYER AND UPTAKE
Al density in film n = 35.44 /nm^3
monolayer: N_m = 10.79 /nm^2, h = 0.3044 nm
densest methyl packing L = 7.22 /nm^2
site/crowding crossover at s = 3.61 /nm^2
largest uptake a_max = 4.41 Al/nm^2
methyl left at a_max = 7.22 /nm^2
growth per cycle g = 0.1243 nm = 1.243 angstrom
monolayer fraction f = 0.408; cycles per h = 2.45
100 cycles: 12.4 nm; monolayer belief 30.4 nm
ligand diameter allowing f=1 at s=N_m: 0.231 nm
SCAN (every precursor reacts with OH): s (/nm^2), a_max (/nm^2), g (nm), f
1.0  1.00  0.0282  0.093
2.0  2.00  0.0564  0.185
3.0  3.00  0.0847  0.278
4.0  3.74  0.1055  0.347
6.0  4.41  0.1243  0.408
9.0  5.41  0.1525  0.501
FILLING IN TIME
precursor mass 72.09 u, flux J = 1.728e+05 /(nm^2 s)
filling rate 392.3 /s, time constant 2.55 ms
unfilled part of capacity: 3.0e-09 after one pulse length
unfilled part after doubled pulse: 9.2e-18
CHAIN: p, dose t, theta from law, theta simulated
0.1  inf  0.0906  0.0913
0.3  inf  0.2256  0.2261
0.6  inf  0.3494  0.3494
1.0  inf  0.4323  0.4321
1.0  1.0  0.3588  0.3589
0.6  0.5  0.1882  0.1882
chain p=1: theta(t=10) = 0.432326, theta(t=20) = 0.432332
square lattice, p=1, simulated final theta = 0.3651
EFFECTS OUTSIDE THE BOUND AND SENSITIVITY
random discs cover 0.534 of area; densest 0.907
random methyl packing: L = 4.25 /nm^2, a = 3.42 /nm^2
  giving g = 0.096 nm, f = 0.32
methyl diameter 0.36 nm: g = 0.1402 nm, f = 0.461
methyl diameter 0.44 nm: g = 0.1125 nm, f = 0.370
film density 2.7 g/cm^3: g = 0.1381 nm, f = 0.438
film density 3.3 g/cm^3: g = 0.1130 nm, f = 0.383
no OH, adsorption on bare oxide: a up to 2.41 /nm^2
surface slope 0.1: area larger by 0.50 %
purge 5.0 s, pump time 0.2 s: later hits 4.8e-07 /nm^2
sapphire basal-plane layer (cell edge 0.476 nm): 10.19 Al/nm^2, f = 0.432
all tests passed
```
